**Independent loss of four identical ligands**

The program tests the step constants \(4k,3k,2k,k\) and the populations \(P_j=\binom4jp^j(1-p)^{4-j}\), where \(j\) is the number of ligands left, \(k\) is the loss constant per ligand and \(p=e^{-kt}\) is the survival probability of one ligand. It asserts that the binomial agrees with a master equation for all 16 attachment patterns and with the separate five-species chain. Independent random lifetimes for 400,000 molecules give step constants of 26.50, 19.85, 13.23 and 6.61 s⁻¹, against the predicted 26.46, 19.85, 13.23 and 6.62 s⁻¹. Further assertions cover the converse, the peak times, a shared warming history, ligand return and the variance of a mixture. In the example at 600 K, \(p=0.516\) after 0.10 s and the most abundant species has two ligands left, with fraction 0.374. The output also shows that a barrier rise of 0.05 eV per loss, or the residence-time spread of a parabolic flow profile already developed at the inlet, makes the composition depart clearly from a binomial.

## Numerical check

```python
"""Stripping of a precursor ML4 by independent, irreversible ligand loss.
Result under test: with loss rate k per attached ligand, the successive rate
constants are 4k, 3k, 2k, k, and the fraction with j ligands left is
P_j = C(4,j) p^j (1-p)^(4-j), where p = exp(-k t) is ligand survival.
Population arrays are indexed by j = 0..4. SI units are used,
except for activation energies in eV, pressures in Torr and masses in u."""
import numpy as np
import sympy as sp
from math import comb
from scipy import constants as const
from scipy.integrate import quad, quad_vec, solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import jn_zeros

J = np.arange(5)


def binomial(p):
    return np.array([comb(4, j) * p**j * (1 - p)**(4 - j) for j in J])


def pattern_populations(loss, back, time):
    """Follow all 16 patterns of occupied sites, then group by ligand count."""
    matrix = np.zeros((16, 16))
    for state in range(16):
        for site in range(4):
            rate = loss if state & (1 << site) else back
            matrix[state ^ (1 << site), state] += rate
            matrix[state, state] -= rate
    final = expm(matrix * time)[:, 15]
    grouped = np.zeros(5)
    for state in range(16):
        grouped[bin(state).count("1")] += final[state]
    return grouped


def chain_matrix(step_constants):
    """step_constants[j] is the constant for j -> j-1; entry 0 is zero."""
    matrix = np.zeros((5, 5))
    for j in range(1, 5):
        matrix[j, j] -= step_constants[j]
        matrix[j - 1, j] += step_constants[j]
    return matrix


def mean_variance(populations):
    mean = J @ populations
    return mean, (J - mean)**2 @ populations


# Rough example parameters
temperature = 600.0
prefactor = 1.0e13
barrier = 1.45
residence = 0.10
pressure_torr = 760.0
precursor_torr = 0.10
radius = 0.02
diameter = 0.60e-9
mass_precursor, mass_ligand, mass_nitrogen = 224.0, 44.0, 28.0
barrier_step = 0.05
temperature_error = 10.0
kb_ev = const.k / const.e


def arrhenius(temp):
    return prefactor * np.exp(-barrier / (kb_ev * temp))


k = arrhenius(temperature)
p = np.exp(-k * residence)
populations = binomial(p)
chain = chain_matrix(J * k)

# Microscopic patterns and the five-species chain against the binomial
for time in (0.1 / k, residence, 3 / k):
    expected = binomial(np.exp(-k * time))
    assert np.allclose(pattern_populations(k, 0, time), expected, atol=1e-11)
    assert np.allclose(expm(chain * time)[:, 4], expected, atol=1e-11)

# Independent ligand lifetimes: waiting times between successive losses
rng = np.random.default_rng(12)
samples = 400000
lifetimes = np.sort(rng.exponential(1 / k, (samples, 4)), axis=1)
gaps = np.diff(lifetimes, axis=1, prepend=0)
expected_gaps = 1 / (k * np.array([4, 3, 2, 1]))
assert np.all(abs(gaps.mean(axis=0) / expected_gaps - 1)
              < 5 / np.sqrt(samples))
correlations = np.corrcoef(gaps.T) - np.eye(4)
assert np.max(abs(correlations)) < 5 / np.sqrt(samples)
sampled_constants = 1 / gaps.mean(axis=0)
strip_time = 25 / (12 * k)
assert abs(lifetimes[:, 3].mean() / strip_time - 1) < 0.005

# Converse: derivative of the upper tail fixes every step constant
x = sp.symbols("x", positive=True)
terms = [sp.binomial(4, j) * x**j * (1 - x)**(4 - j) for j in range(5)]
for j in range(1, 5):
    assert sp.expand(sp.diff(sum(terms[j:]), x) - j * terms[j] / x) == 0

# Moments, half-life and maxima from the chain solution
chain_mean, chain_variance = mean_variance(expm(chain * residence)[:, 4])
assert np.isclose(chain_mean, 4 * p)
assert np.isclose(chain_variance, 4 * p * (1 - p))
half_life = np.log(2) / (4 * k)
assert np.isclose(expm(chain * half_life)[4, 4], 0.5)
peaks = {}
for j in (3, 2, 1):
    found = minimize_scalar(lambda t: -expm(chain * t)[j, 4],
                            bounds=(0, 5 / k), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x * k - np.log(4 / j)) < 1e-4
    peaks[j] = (found.x, -found.fun)

# Shared warming history, from 500 K to the working temperature


def warming_rate(time):
    return arrhenius(500 + (temperature - 500) * time / residence)


warming = solve_ivp(lambda t, y: chain_matrix(J * warming_rate(t)) @ y,
                    (0, residence), [0, 0, 0, 0, 1], rtol=1e-9, atol=1e-12)
warming_survival = np.exp(-quad(warming_rate, 0, residence)[0])
assert np.allclose(warming.y[:, -1], binomial(warming_survival), atol=1e-7)

# Constant return to each empty site
back = 0.3 * k
return_survival = (back + k * np.exp(-(k + back) * residence)) / (k + back)
assert np.allclose(pattern_populations(k, back, residence),
                   binomial(return_survival), atol=1e-11)

# Barrier rises after each loss
changed_constants = J * k * np.exp(-(4 - J) * barrier_step
                                   / (kb_ev * temperature))
changed = expm(chain_matrix(changed_constants) * residence)[:, 4]
changed_mean, changed_variance = mean_variance(changed)
changed_reference = binomial(changed_mean / 4)
assert np.max(abs(changed - changed_reference)) > 0.02

# Parabolic flow: average over radius, weighted by local flow


def flow_average(function):
    return quad_vec(lambda s: 4 * s * (1 - s**2)
                    * function(residence / (2 * (1 - s**2))),
                    0, 1, epsabs=1e-10)[0]


laminar = flow_average(lambda t: binomial(np.exp(-k * t)))
laminar_p = flow_average(lambda t: np.exp(-k * t))
laminar_p2 = flow_average(lambda t: np.exp(-2 * k * t))
laminar_mean, laminar_variance = mean_variance(laminar)
mixture_variance = (4 * laminar_p * (1 - laminar_p)
                    + 12 * (laminar_p2 - laminar_p**2))
assert np.isclose(laminar.sum(), 1)
assert np.isclose(laminar_variance, mixture_variance, atol=1e-8)
same_mean_variance = 4 * laminar_p * (1 - laminar_p)
assert laminar_variance > same_mean_variance

# Hard-sphere transport estimates
torr = const.atm / 760
thermal_energy = const.k * temperature
gas_density = pressure_torr * torr / thermal_energy
reduced_gas = (mass_precursor * mass_nitrogen
               / (mass_precursor + mass_nitrogen) * const.atomic_mass)
diffusion = (3 / (8 * gas_density * diameter**2)
             * np.sqrt(thermal_energy / (2 * np.pi * reduced_gas)))
reduced_time = diffusion * residence / radius**2
roots = jn_zeros(0, 200)
wall_loss = 1 - np.sum(4 / roots**2 * np.exp(-roots**2 * reduced_time))
short_time_loss = 4 * np.sqrt(reduced_time / np.pi) - reduced_time
assert abs(wall_loss - short_time_loss) < 0.001


def collision_coefficient(reduced_mass):
    speed = np.sqrt(8 * thermal_energy / (np.pi * reduced_mass))
    return np.pi * diameter**2 * speed


collisions = gas_density * collision_coefficient(reduced_gas) / (4 * k)
fragment_mass = mass_precursor - mass_ligand
reduced_return = (fragment_mass * mass_ligand
                  / (fragment_mass + mass_ligand) * const.atomic_mass)
free_ligands = 4 * (1 - p) * precursor_torr * torr / thermal_energy
encounter_rate = free_ligands * collision_coefficient(reduced_return)
return_probability = 0.01 * k / encounter_rate
return_barrier = -kb_ev * temperature * np.log(return_probability)
hot_ratio = arrhenius(temperature + temperature_error) / k


def show(label, values):
    print(label + ": " + ", ".join(f"{v:.4f}" for v in values))


print(f"Temperature: {temperature:.0f} K")
print(f"Prefactor per ligand: {prefactor:.1e} s^-1")
print(f"Barrier per ligand: {barrier:.2f} eV")
print(f"Residence time: {residence:.2f} s")
print(f"Total pressure: {pressure_torr:.0f} Torr")
print(f"Precursor pressure: {precursor_torr:.2f} Torr")
print(f"Tube radius: {100 * radius:.1f} cm")
print(f"Collision diameter: {1e9 * diameter:.2f} nm")
print(f"Masses precursor, ligand, N2: {mass_precursor:.0f}, "
      f"{mass_ligand:.0f}, {mass_nitrogen:.0f} u")
print(f"Thermal energy: {kb_ev * temperature:.5f} eV")
print(f"Loss constant k per ligand: {k:.4f} s^-1")
show("Step constants 4k, 3k, 2k, k (s^-1)", k * J[:0:-1])
show("Sampled step constants (s^-1)", sampled_constants)
print(f"Product k t: {k * residence:.4f}")
print(f"Ligand survival p: {p:.4f}")
show("Fractions with 4, 3, 2, 1, 0 ligands", populations[::-1])
print(f"Mean ligands left: {chain_mean:.4f}")
print(f"Variance of ligand number: {chain_variance:.4f}")
print(f"Half-life of intact precursor: {1000 * half_life:.2f} ms")
print(f"Half-life of one ligand: {1000 * np.log(2) / k:.2f} ms")
print(f"Mean time to full stripping: {1000 * strip_time:.1f} ms")
for j in (3, 2, 1):
    print(f"Peak with {j} ligands: time {1000 * peaks[j][0]:.2f} ms, "
          f"fraction {peaks[j][1]:.4f}")
print(f"Survival p, linear warming 500 to 600 K: {warming_survival:.4f}")
print(f"Survival p with return rate 0.3 k: {return_survival:.4f}")
print(f"Barrier rise tested per loss: {barrier_step:.2f} eV")
show("Changed step constants (s^-1)", changed_constants[:0:-1])
show("Changed fractions, 4 to 0 ligands", changed[::-1])
show("Binomial of that same mean, 4 to 0", changed_reference[::-1])
print(f"Factor in k for +{temperature_error:.0f} K: {hot_ratio:.3f}")
show("Laminar-flow fractions, 4 to 0 ligands", laminar[::-1])
print(f"Laminar mean ligands left: {laminar_mean:.4f}")
print(f"Laminar variance: {laminar_variance:.4f}")
print(f"Binomial variance at laminar mean: {same_mean_variance:.4f}")
print(f"Diffusion coefficient: {1e4 * diffusion:.3f} cm2/s")
print(f"Upper wall-loss estimate, plug flow: {100 * wall_loss:.1f} %")
print(f"Gas collisions per mean first-loss time: {collisions:.2e}")
print(f"Free-ligand density if all remain: {1e-6 * free_ligands:.2e} cm^-3")
print(f"Ligand encounter rate, heaviest fragment: {encounter_rate:.2e} s^-1")
print(f"Return probability for 1% of k, heaviest fragment: {return_probability:.2e}")
print(f"Return barrier with hard-sphere prefactor: {return_barrier:.3f} eV")
print("PASS")
```

Running it gives:

```
Temperature: 600 K
Prefactor per ligand: 1.0e+13 s^-1
Barrier per ligand: 1.45 eV
Residence time: 0.10 s
Total pressure: 760 Torr
Precursor pressure: 0.10 Torr
Tube radius: 2.0 cm
Collision diameter: 0.60 nm
Masses precursor, ligand, N2: 224, 44, 28 u
Thermal energy: 0.05170 eV
Loss constant k per ligand: 6.6151 s^-1
Step constants 4k, 3k, 2k, k (s^-1): 26.4604, 19.8453, 13.2302, 6.6151
Sampled step constants (s^-1): 26.4991, 19.8549, 13.2270, 6.6141
Product k t: 0.6615
Ligand survival p: 0.5161
Fractions with 4, 3, 2, 1, 0 ligands: 0.0709, 0.2661, 0.3742, 0.2339, 0.0548
Mean ligands left: 2.0643
Variance of ligand number: 0.9990
Half-life of intact precursor: 26.20 ms
Half-life of one ligand: 104.78 ms
Mean time to full stripping: 314.9 ms
Peak with 3 ligands: time 43.49 ms, fraction 0.4219
Peak with 2 ligands: time 104.78 ms, fraction 0.3750
Peak with 1 ligands: time 209.57 ms, fraction 0.4219
Survival p, linear warming 500 to 600 K: 0.8763
Survival p with return rate 0.3 k: 0.5563
Barrier rise tested per loss: 0.05 eV
Changed step constants (s^-1): 26.4604, 7.5453, 1.9125, 0.3636
Changed fractions, 4 to 0 ligands: 0.0709, 0.5586, 0.3419, 0.0283, 0.0003
Binomial of that same mean, 4 to 0: 0.1990, 0.3958, 0.2952, 0.0979, 0.0122
Factor in k for +10 K: 1.584
Laminar-flow fractions, 4 to 0 ligands: 0.1428, 0.3156, 0.3010, 0.1681, 0.0724
Laminar mean ligands left: 2.2882
Laminar variance: 1.2615
Binomial variance at laminar mean: 0.9792
Diffusion coefficient: 0.152 cm2/s
Upper wall-loss estimate, plug flow: 13.5 %
Gas collisions per mean first-loss time: 3.74e+08
Free-ligand density if all remain: 3.12e+15 cm^-3
Ligand encounter rate, heaviest fragment: 2.11e+06 s^-1
Return probability for 1% of k, heaviest fragment: 3.13e-08
Return barrier with hard-sphere prefactor: 0.893 eV
PASS
```
